# Antiferroelectric and Herzfeld Instabilities of Simple Cubic Polarizable Points: test program

```python
"""
Result under test: for polarizable points on a simple cubic lattice (spacing a),
the largest eigenvalue L(q) of the dipole-field tensor peaks at M=(pi,pi,0)/a.
The polarization instability alpha*L/a^3 = 1 therefore occurs at M for a smaller
alpha/a^3 than the uniform (Herzfeld) value 3/(4 pi).
Symbols: alpha polarizability (volume), q wavevector times a, T(q) field tensor
times a^3, eta Ewald splitting times a, s Gaussian width per axis of a smeared
dipole. The example uses the Hartree-Fock polarizability of one H2O molecule on a
hypothetical simple cubic lattice. Atomic units are used inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize
from scipy.sparse.linalg import eigsh
from scipy.special import erfc, k0, zeta
from pyscf import gto, scf

pi = np.pi
axis = np.arange(-5, 6)
CELLS = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1).T.astype(float)
SITES = CELLS[np.any(CELLS != 0, axis=1)]


def field_tensor(q, eta=2.0, smeared=False):
    """Dipole-field tensors for an array of q; smeared=True: Gaussian dipoles, eta=a/(2s)."""
    q = np.atleast_2d(np.asarray(q, float))
    K = q[:, None, :] + 2 * pi * CELLS[None]
    K2 = np.sum(K**2, axis=2)
    safe = np.where(K2 > 1e-14, K2, 1.0)
    weight = np.where(K2 > 1e-14, 4 * pi * np.exp(-K2 / (4 * eta**2)) / safe, 0.0)
    T = -np.matmul((weight[..., None] * K).transpose(0, 2, 1), K)
    T += 4 * eta**3 / (3 * np.sqrt(pi)) * np.eye(3)
    if not smeared:
        r = np.linalg.norm(SITES, axis=1)
        gauss = 2 * eta / np.sqrt(pi) * np.exp(-(eta * r)**2)
        b1 = (erfc(eta * r) / r + gauss) / r**2
        b2 = (3 * b1 + 2 * eta**2 * gauss) / r**2
        real = b2[:, None, None] * SITES[:, :, None] * SITES[:, None, :]
        real -= b1[:, None, None] * np.eye(3)
        T += (np.cos(q @ SITES.T) @ real.reshape(-1, 9)).reshape(-1, 3, 3)
    return T


def top(q, **options):
    return np.linalg.eigvalsh(field_tensor(q, **options))[:, -1]


# --- Ewald sum: splitting independence, trace, long-wave limit
q_test = np.array([[0.7, 1.9, 2.6]])
T_a, T_b = field_tensor(q_test, 1.5), field_tensor(q_test, 2.5)
split_error = np.max(np.abs(T_a - T_b))
assert split_error < 1e-9
assert abs(np.trace(T_a[0])) < 1e-9
long_wave = np.linalg.eigvalsh(field_tensor([[1e-3, 0, 0]]))[0]
assert np.allclose(long_wave, [-8 * pi / 3, 4 * pi / 3, 4 * pi / 3], atol=1e-5)
L_uniform = long_wave[-1]

# --- Scan of the irreducible wedge, then local searches
N = 12
wedge = np.array([(i, j, k) for i in range(N + 1) for j in range(i + 1)
                  for k in range(j + 1) if i > 0], float) * pi / N
scan = top(wedge)
q_best = wedge[np.argmax(scan)]
M = np.array([pi, pi, 0.0])
assert np.allclose(q_best, M)
L_M = top(M)[0]
rng = np.random.default_rng(4)
found = []
for start in rng.uniform(0.2, pi, (8, 3)):
    search = minimize(lambda q: -top(q)[0], start, method="Nelder-Mead",
                      options={"xatol": 1e-5, "fatol": 1e-10, "maxiter": 400})
    found.append(-search.fun)
found = np.array(found)
assert np.all(found < L_M + 1e-8)
assert np.any(np.abs(found - L_M) < 1e-6)
step = 0.05
curvature = [(top(M + step * e)[0] + top(M - step * e)[0] - 2 * L_M) / step**2
             for e in np.eye(3)]
assert max(curvature) < 0
mid = (np.arange(10) + 0.5) * pi / 10
octant = np.array(np.meshgrid(mid, mid, mid)).reshape(3, -1).T
unstable_fraction = np.mean(top(octant) > 4 * pi / 3)

# --- Independent road: chains along z coupled by Bessel functions
plane = np.array([(x, y) for x in range(-7, 8) for y in range(-7, 8) if (x, y) != (0, 0)], float)
rho = np.linalg.norm(plane, axis=1)
W = sum(4 * (2 * pi * m)**2 * k0(2 * pi * m * rho) for m in range(1, 9))
chain = 4 * zeta(3)


def chain_sum(qx, qy):
    return chain - np.sum(np.cos(plane @ np.array([qx, qy])) * W)


assert abs(chain_sum(0, 0) - 4 * pi / 3) < 1e-9
for qx, qy in [(pi, pi), (pi, 0), (0.3, 0.0), (1.1, 2.3)]:
    assert abs(chain_sum(qx, qy) - field_tensor([[qx, qy, 0]])[0, 2, 2]) < 1e-8
W_near, W_diag = W[np.isclose(rho, 1)][0], W[np.isclose(rho, np.sqrt(2))][0]

# --- Independent road: open finite clusters in real space


def cluster_mode(nx, ny, nz):
    pos = np.array(np.meshgrid(range(nx), range(ny), range(nz), indexing="ij"))
    pos = pos.reshape(3, -1).T.astype(float)
    d = pos[:, None] - pos[None]
    r = np.linalg.norm(d, axis=2)
    np.fill_diagonal(r, 1.0)
    blocks = 3 * d[..., :, None] * d[..., None, :] / r[..., None, None]**5
    blocks -= np.eye(3) / r[..., None, None]**3
    index = np.arange(len(pos))
    blocks[index, index] = 0.0
    matrix = blocks.transpose(0, 2, 1, 3).reshape(3 * len(pos), -1)
    v0 = np.random.default_rng(1).normal(size=3 * len(pos))
    value, vector = eigsh(matrix, k=1, which="LA", v0=v0, tol=1e-8)
    return value[0], vector[:, 0].reshape(nx, ny, nz, 3)


L_cube4 = cluster_mode(4, 4, 4)[0]
L_cube6 = cluster_mode(6, 6, 6)[0]
L_long, mode = cluster_mode(6, 6, 20)
corr_along = np.sum(mode[:, :, 1:] * mode[:, :, :-1])
corr_across = np.sum(mode[1:] * mode[:-1])
assert L_cube4 < L_cube6 < L_long < L_M
assert L_long > 4 * pi / 3
assert corr_along > 0.5 and corr_across < -0.5

# --- Dielectric constant at the M threshold from two different responses
x_M, x_H = 1 / L_M, 3 / (4 * pi)
eps_T = 1 + 4 * pi * x_M / (1 - x_M * long_wave[-1])
eps_L = 1 / (1 - 4 * pi * x_M / (1 - x_M * long_wave[0]))
assert abs(eps_T / eps_L - 1) < 1e-4
assert x_M < x_H

# --- Smeared dipoles: self-field, third moment, and lattice sum
s0 = 0.7
self_k = quad(lambda k: 4 * pi / 3 * 4 * pi * k**2 * np.exp(-(k * s0)**2) / (2 * pi)**3, 0, 40)[0]
assert abs(self_k * 6 * np.sqrt(pi) * s0**3 - 1) < 1e-7
third = quad(lambda z: z**4 / s0**2 * np.exp(-z**2 / (2 * s0**2)) / (s0 * np.sqrt(2 * pi)), -12, 12)[0]
assert abs(third / (3 * s0**2) - 1) < 1e-7
h, eta_s = 1e-3, 2.0


def short_potential(dz):
    r = np.linalg.norm(SITES + np.array([0, 0, dz]), axis=1)
    return erfc(eta_s * r) / r


second = (short_potential(h) + short_potential(-h) - 2 * short_potential(0)) / h**2
difference = np.sum(np.cos(SITES @ M) * second)
lattice_difference = (field_tensor(M, 1.5) - field_tensor(M, eta_s, smeared=True))[0, 2, 2]
assert abs(difference - lattice_difference) < 1e-4
smear_table = []
for ratio in (0.15, 0.20, 0.25, 0.30):
    at_M = top(M, eta=0.5 / ratio, smeared=True)[0]
    at_0 = top([0, 0, 0], eta=0.5 / ratio, smeared=True)[0]
    assert at_0 < at_M < 1 / (6 * np.sqrt(pi) * ratio**3)
    smear_table.append((ratio, at_M, at_0))

# --- One H2O molecule: Hartree-Fock in finite fields
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
bond_nm, angle_deg = 0.096, 104.5
bond, half = bond_nm / bohr_nm, np.radians(angle_deg / 2)
y_H, z_H = bond * np.sin(half), bond * np.cos(half)
mol = gto.M(atom=[["O", (0, 0, 0)], ["H", (0, y_H, z_H)], ["H", (0, -y_H, z_H)]],
            unit="Bohr", basis="aug-cc-pvdz", verbose=0)


def solve(h_core, guess=None):
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-11
    mf.get_hcore = lambda *args: h_core
    energy = mf.kernel(dm0=guess)
    assert mf.converged
    return energy, mf.make_rdm1()


h_zero = scf.hf.get_hcore(mol)
E0, D0 = solve(h_zero)
r_origin = mol.intor("int1e_r")
centroid = np.einsum("xij,ji->x", r_origin, D0) / mol.nelectron
dipole = mol.atom_charges() @ mol.atom_coords() - mol.nelectron * centroid
with mol.with_common_orig(centroid):
    r1 = mol.intor("int1e_r")
    r3 = mol.intor("int1e_rrr", comp=27).reshape(3, 3, 3, mol.nao, mol.nao)
F = 0.004
alphas, widths2 = [], []
for c in range(3):
    E_plus, D_plus = solve(h_zero + F * r1[c], D0)
    E_minus, D_minus = solve(h_zero - F * r1[c], D0)
    dD = D_plus - D_minus
    first_moment = np.sum(dD * r1[c])
    alphas.append(-first_moment / (2 * F))
    alpha_energy = -(E_plus + E_minus - 2 * E0) / F**2
    assert abs(alpha_energy / alphas[-1] - 1) < 5e-3
    widths2.append(np.sum(dD * r3[c, c, c]) / (3 * first_moment))
alphas = np.array(alphas)
alpha = alphas.mean()
assert min(widths2) > 0
s = np.sqrt(np.mean(widths2))
a_M, a_H = (alpha / x_M)**(1 / 3), (alpha / x_H)**(1 / 3)
mass_g = np.sum(mol.atom_mass_list(isotope_avg=True)) * const.atomic_mass * 1e3


def density(a):
    return mass_g / (a * bohr_nm * 1e-7)**3


order_eV = 0.5 * np.sum(dipole**2) * L_M / a_M**3 * hartree_eV
kT_eV = const.physical_constants["Boltzmann constant in eV/K"][0] * 300
smeared_scan = top(np.vstack([wedge, [[0, 0, 0]]]), eta=a_M / (2 * s), smeared=True)
strength = alpha * smeared_scan.max() / a_M**3
bound = alpha / (6 * np.sqrt(pi) * s**3)
assert strength <= bound + 1e-10
s_limit = (alpha / (6 * np.sqrt(pi)))**(1 / 3)

# --- Report
print("LATTICE (dimensionless; q in 1/a, L in 1/a^3)")
print(f"Ewald change, eta 1.5 to 2.5: {split_error:.1e}")
print(f"wedge points scanned: {len(wedge)}; best q/pi: {q_best / pi}")
for name, q in [("X (pi,0,0)", [pi, 0, 0]), ("M (pi,pi,0)", M), ("R (pi,pi,pi)", [pi] * 3)]:
    print(f"eigenvalues at {name}:", " ".join(f"{v + 0.0:.4f}" for v in
          np.round(np.linalg.eigvalsh(field_tensor(q))[0], 8)))
print("eigenvalues at q=(0.001,0,0):", " ".join(f"{v:.4f}" for v in long_wave))
for name, direction in [("(t,0,0)", [1, 0, 0]), ("(t,t,0)", [1, 1, 0]), ("(t,t,t)", [1, 1, 1])]:
    values = top(np.outer([pi / 4, pi / 2, 3 * pi / 4], direction))
    print(f"L on {name}, t=pi/4, pi/2, 3pi/4:", " ".join(f"{v:.4f}" for v in values))
print(f"best of 8 local searches: {found.max():.6f}; L(M): {L_M:.6f}")
print("curvature of L at M along x,y,z:", " ".join(f"{v:.3f}" for v in curvature))
print(f"threshold alpha/a^3 at M: {x_M:.5f}")
print(f"threshold alpha/a^3, uniform: {x_H:.5f}")
print(f"ratio of thresholds, uniform/M: {x_H / x_M:.4f}")
print(f"zone fraction with L > 4pi/3 (1000 octant points): {unstable_fraction:.3f}")
print(f"single chain 4*zeta(3): {chain:.5f}")
print(f"W nearest chain: {W_near:.5f}; W diagonal chain: {W_diag:.5f}")
print(f"chain sum at q=0: {chain_sum(0, 0):.6f}; at M: {chain_sum(pi, pi):.6f}")
print(f"cluster L, 4x4x4: {L_cube4:.4f}; 6x6x6: {L_cube6:.4f}; 6x6x20: {L_long:.4f}")
print(f"6x6x20 neighbour correlation along z: {corr_along:.3f}; along x: {corr_across:.3f}")
print(f"dielectric constant at M threshold: {eps_T:.3f}")
print("SMEARED DIPOLES (dimensionless)")
for ratio, at_M, at_0 in smear_table:
    print(f"s/a = {ratio:.2f}: L at M {at_M:.4f}, L uniform {at_0:.4f}")
print("H2O MOLECULE, HF/aug-cc-pVDZ, ON A MODEL CUBIC LATTICE")
print(f"input O-H length: {bond_nm} nm; angle: {angle_deg} degrees; field: {F} a.u.")
print("alpha x,y,z (1e-3 nm^3):", " ".join(f"{v * bohr_nm**3 * 1e3:.4f}" for v in alphas))
print(f"mean alpha: {alpha * bohr_nm**3 * 1e3:.4f} 1e-3 nm^3 = {alpha:.4f} bohr^3")
print(f"spacing at M threshold: {a_M * bohr_nm:.4f} nm = {a_M:.4f} bohr")
print(f"spacing at uniform threshold: {a_H * bohr_nm:.4f} nm = {a_H:.4f} bohr")
print(f"density at M threshold: {density(a_M):.3f} g/cm3; uniform: {density(a_H):.3f} g/cm3")
print("NEGLECTED EFFECTS")
low, high = [(v / x_M)**(1 / 3) * bohr_nm for v in (alphas.min(), alphas.max())]
print(f"M spacing with smallest, largest alpha: {low:.4f}, {high:.4f} nm")
print(f"permanent dipole: {np.linalg.norm(dipole) * bohr_nm:.5f} e nm")
print(f"its bare ordering energy at M threshold: {order_eV:.3f} eV; kT at 300 K: {kT_eV:.4f} eV")
print("induced-charge width x,y,z:", " ".join(f"{np.sqrt(v) * bohr_nm:.4f}" for v in widths2), "nm")
print(f"rms width s: {s * bohr_nm:.4f} nm; s/a at M threshold: {s / a_M:.3f}")
print(f"smeared max alpha*L/a^3 at that spacing: {strength:.4f} (instability needs 1)")
print(f"smeared upper bound at any density: {bound:.4f} (instability needs 1)")
print(f"width above which no instability is possible: {s_limit * bohr_nm:.4f} nm")
print("done: every assertion held")
```

It prints:

```
LATTICE (dimensionless; q in 1/a, L in 1/a^3)
Ewald change, eta 1.5 to 2.5: 3.1e-15
wedge points scanned: 454; best q/pi: [1. 1. 0.]
eigenvalues at X (pi,0,0): -9.6874 4.8437 4.8437
eigenvalues at M (pi,pi,0): -2.6768 -2.6768 5.3536
eigenvalues at R (pi,pi,pi): 0.0000 0.0000 0.0000
eigenvalues at q=(0.001,0,0): -8.3776 4.1888 4.1888
L on (t,0,0), t=pi/4, pi/2, 3pi/4: 4.2853 4.5174 4.7484
L on (t,t,0), t=pi/4, pi/2, 3pi/4: 4.3785 4.8090 5.2017
L on (t,t,t), t=pi/4, pi/2, 3pi/4: 3.4530 1.8076 0.4473
best of 8 local searches: 5.353577; L(M): 5.353577
curvature of L at M along x,y,z: -0.254 -0.254 -2.803
threshold alpha/a^3 at M: 0.18679
threshold alpha/a^3, uniform: 0.23873
ratio of thresholds, uniform/M: 1.2781
zone fraction with L > 4pi/3 (1000 octant points): 0.516
single chain 4*zeta(3): 4.80823
W nearest chain: 0.14552; W diagonal chain: 0.00907
chain sum at q=0: 4.188790; at M: 5.353577
cluster L, 4x4x4: 4.7008; 6x6x6: 5.0197; 6x6x20: 5.2707
6x6x20 neighbour correlation along z: 0.989; along x: -0.901
dielectric constant at M threshold: 11.789
SMEARED DIPOLES (dimensionless)
s/a = 0.15: L at M 5.3506, L uniform 4.1863
s/a = 0.20: L at M 5.1712, L uniform 4.0521
s/a = 0.25: L at M 4.3513, L uniform 3.5029
s/a = 0.30: L at M 3.1576, L uniform 2.7209
H2O MOLECULE, HF/aug-cc-pVDZ, ON A MODEL CUBIC LATTICE
input O-H length: 0.096 nm; angle: 104.5 degrees; field: 0.004 a.u.
alpha x,y,z (1e-3 nm^3): 1.0873 1.3468 1.1980
mean alpha: 1.2107 1e-3 nm^3 = 8.1703 bohr^3
spacing at M threshold: 0.1864 nm = 3.5234 bohr
spacing at uniform threshold: 0.1718 nm = 3.2467 bohr
density at M threshold: 4.615 g/cm3; uniform: 5.899 g/cm3
NEGLECTED EFFECTS
M spacing with smallest, largest alpha: 0.1799, 0.1932 nm
permanent dipole: 0.04166 e nm
its bare ordering energy at M threshold: 1.032 eV; kT at 300 K: 0.0259 eV
induced-charge width x,y,z: 0.0729 0.0708 0.0712 nm
rms width s: 0.0716 nm; s/a at M threshold: 0.384
smeared max alpha*L/a^3 at that spacing: 0.3076 (instability needs 1)
smeared upper bound at any density: 0.3096 (instability needs 1)
width above which no instability is possible: 0.0485 nm
done: every assertion held
```
